Appendix. The frozen Fock operator in the estimate of the basis-set error

A.1 The estimate and its assumption

We use atomic units (bohr a₀, hartree Eh), fixed nuclei and real, doubly occupied orbitals. Each Hartree–Fock energy is a minimum over determinants. The variational principle therefore gives E_exact ≤ E_HF(limit) ≤ E_HF(basis), and adding functions to a basis cannot raise the energy. The energy change on adding them is estimated by

W₀ = −2 Σ_ai f_ai²/Δ_ai, with f_ai = ⟨a|F|i⟩ and Δ_ai = ε_a − ε_i.   (A1)

Here F is the Fock operator of the converged small-basis solution, and i, j label its canonical occupied orbitals. The orbitals a, b diagonalise F in the part of the enlarged space orthogonal to the occupied orbitals. The ε are diagonal elements of F, all Δ_ai are taken to be positive, and the factor 2 counts spins. If the enlarged space is complete, −W₀ estimates the basis-set error.

Equation (A1) assumes that F stays frozen while the orbitals relax.

A.2 Where the assumption enters

Let D be the projector on the occupied orbitals, h the one-electron Hamiltonian, and (tu|vw) the Coulomb integral between the orbital products tu and vw. In an orthonormal basis define

G[D]_tu = Σ_vw D_vw [2(tu|vw) − (tv|uw)].

Then F = h + G[D], and the electronic energy is E[D] = 2 tr(hD) + tr(D G[D]). For a symmetric change δ of the projector, tr(δ G[D]) = tr(D G[δ]), so

E[D + δ] − E[D] = 2 tr(Fδ) + tr(δ G[δ]).   (A2)

Freezing F means dropping the last term.

Rotate the orbitals by exp(κ), with κ_ai = −κ_ia = x_ai. Through second order,

δ_ai = δ_ia = x_ai,   δ_ab = Σ_i x_ai x_bi,   δ_ij = −Σ_a x_ai x_aj,

and hence

2 tr(Fδ) = 4 Σ_ai f_ai x_ai + 2 Σ_ai Δ_ai x_ai² + O(x³).   (A3)

The quadratic form has its minimum at x_ai = −f_ai/Δ_ai, where it equals W₀. The dropped term, however, is also of order x².

A.3 The first correction

Inserting the first-order part of δ into that term gives

tr(δ G[δ]) = 2 Σ_ai,bj x_ai M_ai,bj x_bj + O(x³),

M_ai,bj = 4(ai|bj) − (ab|ij) − (aj|bi).   (A4)

Treat f and x as vectors and Δ as a diagonal matrix, and take Δ + M to be positive definite. Minimising the sum of (A3) and (A4) at second order gives the coupled result

x = −(Δ + M)⁻¹f,   W = −2 fᵀ(Δ + M)⁻¹f = −2 xᵀ(Δ + M)x.   (A5)

The energy error thus remains quadratic in the orbital error x. The expectation value of a real, symmetric, spin-free one-electron operator Q changes by 4 Σ_ai Q_ai x_ai, and a nondegenerate occupied orbital energy by G[δ]_ii; both changes are of first order in x.

If all eigenvalues of Δ⁻¹M lie strictly between −1 and 1, the inverse in (A5) expands as a geometric series, W = W₀ + W₁ + …, with

W₁ = 2 fᵀΔ⁻¹MΔ⁻¹f.   (A6)

This is the first correction. Like W₀, it is quadratic in f, so scaling f down at fixed Δ and M leaves the ratio W₁/W₀ unchanged.

A.4 Size for H₂ on adding p functions

Place the nuclei at z = ±d, with 2d = 1.4 a₀. The model basis has one s Gaussian on each nucleus, with assumed exponent α = 0.4 a₀⁻². It is enlarged by p Gaussians on each nucleus, with assumed exponent β = 1.0 a₀⁻². The occupied orbital is taken to have σg symmetry. Neither F nor M then connects different symmetry species, so the π and ungerade combinations drop out. There remain

χ_s = exp(−αr₊²) + exp(−αr₋²),

χ_p = (z − d) exp(−βr₊²) − (z + d) exp(−βr₋²),

where r₊ and r₋ are the distances from the nuclei at +d and −d. Orbital i is χ_s normalised, and orbital a is the normalised part of χ_p orthogonal to it.

The overlap and kinetic integrals separate in Cartesian coordinates. Each product of two χ has a Fourier transform A(k_z) exp[−k²/(4γ)], with γ the sum of the two exponents. Integration over the transverse wave vector reduces the Coulomb integral of two products to

(1/π) ∫₀^∞ A(k_z) A′(k_z) E₁[k_z²(1/γ + 1/γ′)/4] dk_z,

where E₁ is the exponential integral. The nuclear charges enter as A′ = 2 cos(k_z d) with γ′ = ∞.

For this pair of orbitals, equation (A4) becomes M = 3(ia|ia) − (ii|aa). Write J = (ii|aa) and K = (ia|ia). The integrals give

f = 0.0858 Eh,   Δ = 2.80 Eh,

J = 0.710 Eh,   K = 0.113 Eh,   M = −0.370 Eh.

A single ratio, η = M/Δ = −0.132, controls the correction:

W₁ = −ηW₀,   W = W₀/(1 + η).

Because J is more than three times K here, M is negative and the frozen estimate understates the energy lowering. For comparison, we minimise the energy 2⟨φ|h|φ⟩ + (φφ|φφ) of the orbital φ = i cos x + a sin x without expanding in x. The energy changes are:

Frozen operator, W₀: -5.26 mEh
With the first correction, W₀ + W₁: -5.95 mEh
Coupled second order, W: -6.06 mEh
Full minimisation: -6.05 mEh

In this model the first correction is -0.69 mEh, or 13% of W₀, and it closes 88% of the gap between W₀ and the full minimisation. All terms beyond second order in f together amount to 0.0099 mEh, less than a twentieth of the magnitude of W − W₀.

Releasing F also changes the amplitude x from −0.0306 to −0.0353. The first-order shift 4Q_ai x in the expectation value of the real, symmetric operator Q of section A.3 is therefore multiplied by 1/(1 + η) = 1.15.